# The Correlation Length at Which Gaussian Interface Roughness Scatters Most: a program that tests the result

```python
"""Gaussian interface roughness: which correlation length scatters most?

Result under test: for height autocorrelation C(r) = D^2 exp(-r^2/L^2) on a
two-dimensional interface, the roughness spectrum at fixed rms height D and
fixed momentum transfer q is largest at correlation length L = 2/q.
Strengths and rates are first order in the height and leave out screening:
the scattering strength is F^2 times the spectrum, F being the normal force.
Also tested: peak height, peak width, other roughness models, and the total
momentum-relaxation rate of an electron with mass m and wave number k.
Hartree atomic units throughout; conversions only for printing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, ive, lambertw

mass, k, force, height = 0.2, 0.025, 1.0e-4, 4.0
q = 2 * k                                   # backscattering
best = 2 / q                                # claimed optimum

pc = const.physical_constants
NM = pc["Bohr radius"][0] * 1e9
MEV = pc["Hartree energy in eV"][0] * 1e3
FS = pc["atomic unit of time"][0] * 1e15
MVCM = pc["atomic unit of electric field"][0] * 1e-8


def gauss(s):
    return np.exp(-s**2)


def numeric_spectrum(qs, length, shape=gauss, reach=8.0, points=2001):
    """Two-dimensional Fourier transform of D^2 shape(r/length)."""
    r = np.linspace(0, reach * length, points)
    qs = np.atleast_1d(qs)
    integrand = r * shape(r / length) * j0(qs[:, None] * r)
    return 2 * np.pi * height**2 * simpson(integrand, x=r, axis=1)


def formula_spectrum(qs, length):
    return np.pi * height**2 * length**2 * np.exp(-(qs * length)**2 / 4)


def maximizer(function, low, high):
    scale = function(0.5 * (low + high))
    fit = minimize_scalar(lambda v: -function(v) / scale,
                          bounds=(low, high), method="bounded",
                          options={"xatol": 1e-7})
    return fit.x


# Spectrum formula against direct transformation of the autocorrelation
for length in (10.0, 40.0, 90.0):
    trial_q = np.array([0.0, 0.02, 0.05])
    assert np.allclose(numeric_spectrum(trial_q, length),
                       formula_spectrum(trial_q, length), rtol=1e-6)

# Location of the maximum, found without using the spectrum formula
for trial in (0.02, 0.05, 0.13):
    found = maximizer(lambda v: numeric_spectrum(trial, v)[0],
                      0.2 / trial, 6 / trial)
    assert abs(found * trial - 2) < 1e-4
found_best = maximizer(lambda v: numeric_spectrum(q, v)[0], 0.2 / q, 6 / q)
peak = numeric_spectrum(q, best)[0]
assert abs(peak / (4 * np.pi * height**2 / (np.e * q**2)) - 1) < 1e-8

# Total power, power inside q < 2/L, and rms slope from the spectrum
q_all = np.linspace(0, 12 / best, 1201)
s_all = numeric_spectrum(q_all, best)
power = simpson(q_all * s_all, x=q_all) / (2 * np.pi)
q_in = np.linspace(0, 2 / best, 201)
inside = simpson(q_in * numeric_spectrum(q_in, best), x=q_in) / (2 * np.pi)
slope = np.sqrt(simpson(q_all**3 * s_all, x=q_all) / (2 * np.pi))
assert abs(power / height**2 - 1) < 1e-6
assert abs(inside / power - (1 - np.exp(-1))) < 1e-6
assert abs(slope - 2 * height / best) < 1e-6
assert np.all(np.diff(numeric_spectrum(np.linspace(0, 0.15, 60), best)) < 0)

# Width of the maximum


def relative(ratio):
    return numeric_spectrum(q, ratio * best)[0] / peak


half_low = brentq(lambda v: relative(v) - 0.5, 0.1, 1)
half_high = brentq(lambda v: relative(v) - 0.5, 1, 3)
for branch, value in ((0, half_low), (-1, half_high)):
    u = -lambertw(-1 / (2 * np.e), branch).real
    assert abs(np.sqrt(u) - value) < 1e-6
step = 0.01
curvature = (1 - 0.5 * (relative(1 + step) + relative(1 - step))) / step**2
assert abs(curvature - 2) < 1e-3            # error of order step^2

# Other definitions and roughness models


def line_spectrum(length):
    x = np.linspace(0, 8 * length, 2001)
    return 2 * simpson(gauss(x / length) * np.cos(q * x), x=x)


def exponential_spectrum(length):
    return numeric_spectrum(q, length, lambda s: np.exp(-s), 40, 16001)[0]


opt_halved = maximizer(
    lambda v: numeric_spectrum(q, v, lambda s: np.exp(-s**2 / 2), 12)[0],
    0.2 / q, 5 / q)
opt_line = maximizer(line_spectrum, 0.2 / q, 5 / q)
opt_exp = maximizer(exponential_spectrum, 0.2 / q, 5 / q)
for value in (opt_halved, opt_line, opt_exp):
    assert abs(value * q - np.sqrt(2)) < 1e-3
exp_formula = (2 * np.pi * height**2 * best**2
               / (1 + (q * best)**2)**1.5)
assert abs(exponential_spectrum(best) / exp_formula - 1) < 1e-5

# Random surfaces: smooth white noise in real space, then measure |h_q|^2
rng = np.random.default_rng(7)
cells, surfaces = 128, 1000
side = 8 * 2 * np.pi / q
x = np.arange(cells) * side / cells
gap = np.abs(x[:, None] - x[None, :])
gap = np.minimum(gap, side - gap)
wave = np.exp(-1j * q * x)
sampled = {}
for length in (best / 2, best, 2 * best):
    kernel = np.exp(-2 * (gap / length)**2)
    norm = height / np.sum(kernel[0]**2)
    total = 0.0
    for _ in range(surfaces):
        noise = rng.standard_normal((cells, cells))
        h = norm * (kernel @ noise @ kernel)
        for profile in (h.sum(axis=0), h.sum(axis=1)):
            amplitude = (side / cells)**2 * (wave @ profile)
            total += abs(amplitude)**2 / side**2
    sampled[length] = total / (2 * surfaces)
    # standard error is about 2.2 percent for 2000 complex amplitudes
    assert abs(sampled[length] / formula_spectrum(q, length) - 1) < 0.12
assert sampled[best] > max(sampled[best / 2], sampled[2 * best])

# Moving a hard wall by D changes the subband energy by force times D


def levels(wall, far=500.0, points=2000):
    z = np.linspace(wall, far, points + 2)
    dz = z[1] - z[0]
    diagonal = 1 / (mass * dz**2) + force * z[1:-1]
    off = np.full(points - 1, -1 / (2 * mass * dz**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 1))


flat = levels(0.0)
shift = levels(height)[0] - flat[0]
assert abs(shift / (force * height) - 1) < 1e-4
subband_gap = flat[1] - flat[0]
well_width = (2 * mass * force)**(-1 / 3)
kinetic = k**2 / (2 * mass)
assert subband_gap > kinetic                # no elastic intersubband channel

# Total momentum relaxation: angular integral, Bessel form, state sum
theta = np.arange(96) * 2 * np.pi / 96


def angular_rate(length):
    s = numeric_spectrum(2 * k * np.sin(theta / 2), length)
    mean = np.mean(s * (1 - np.cos(theta)))
    return mass * force**2 * mean


def bessel_rate(length):
    arg = (k * length)**2 / 2
    return (np.pi * mass * force**2 * height**2 * length**2
            * (ive(0, arg) - ive(1, arg)))


for length in (15.0, best, 100.0):
    assert abs(angular_rate(length) / bessel_rate(length) - 1) < 1e-6

box, broad = 30000.0, 3e-5
n = np.arange(-150, 151)
kx, ky = np.meshgrid(2 * np.pi * n / box, 2 * np.pi * n / box)
k_out = np.hypot(kx, ky)
cosine = kx / np.where(k_out > 0, k_out, 1)
delta = (np.exp(-((k_out**2 / (2 * mass) - kinetic) / broad)**2 / 2)
         / (broad * np.sqrt(2 * np.pi)))
element2 = force**2 * formula_spectrum(np.hypot(kx - k, ky), best) / box**2
state_sum = 2 * np.pi * np.sum(element2 * (1 - cosine) * delta)
rate = bessel_rate(best)
# finite energy broadening leaves an error of order (broad/kinetic)^2
assert abs(state_sum / rate - 1) < 5e-3

arg_best = brentq(lambda a: (1 - 2 * a) * ive(0, a) + 2 * a * ive(1, a),
                  0.5, 2)
total_best = np.sqrt(2 * arg_best) / k
assert abs(maximizer(angular_rate, 10, 150) / total_best - 1) < 1e-4
scan = np.diff(bessel_rate(np.geomspace(0.5, 2000, 800)))
assert np.count_nonzero(np.diff(np.sign(scan))) == 1

print(f"mass m = {mass:.3f} electron masses")
print(f"wave number k = {k:.4f} 1/bohr")
print(f"momentum transfer q = 2k = {q:.4f} 1/bohr")
print(f"normal force F = {force:.2e} hartree/bohr")
print(f"corresponding field = {force * MVCM:.3f} MV/cm")
print(f"rms height D = {height:.2f} bohr = {height * NM:.3f} nm")
print(f"optimum 2/q = {best:.3f} bohr = {best * NM:.3f} nm")
print(f"optimum found numerically = {found_best:.3f} bohr")
print(f"peak spectrum S_max = {peak:.1f} bohr^4")
print(f"peak strength F^2 S_max = {force**2 * peak:.4e} hartree^2 bohr^2")
for ratio in (0.25, 0.5, 0.8, 1.2, 2.0, 4.0):
    print(f"L = {ratio * best:.1f} bohr: S/S_max = {relative(ratio):.3e}")
print(f"half strength, lower L = {half_low * best:.2f} bohr")
print(f"half strength, upper L = {half_high * best:.2f} bohr")
print(f"half-strength ratios L q/2 = {half_low:.4f}, {half_high:.4f}")
print(f"curvature coefficient of relative loss = {curvature:.4f}")
print(f"power fraction at q < 2/L = {inside / power:.4f}")
for length, value in sampled.items():
    print(f"random surfaces, L = {length:.0f} bohr: S = {value:.0f} bohr^4")
    exact = formula_spectrum(q, length)
    print(f"formula, L = {length:.0f} bohr: S = {exact:.0f} bohr^4")
print(f"exp(-r^2/(2L^2)): optimum L = {opt_halved:.3f} bohr")
print(f"one-dimensional Gaussian: optimum L = {opt_line:.3f} bohr")
print(f"exponential exp(-r/L): optimum L = {opt_exp:.3f} bohr")
print(f"level shift for wall shift D = {shift:.4e} hartree")
print(f"well length (2mF)^(-1/3) = {well_width:.2f} bohr")
print(f"subband gap = {subband_gap:.4e} hartree")
print(f"kinetic energy = {kinetic:.4e} hartree = {kinetic * MEV:.1f} meV")
print(f"rms slope at L = 2/q: {slope:.3f}")
print(f"relaxation rate at L = 2/q: {rate:.4e} atomic units")
print(f"same rate from state sum: {state_sum:.4e} atomic units")
print(f"relaxation time at L = 2/q: {FS / rate:.1f} fs")
print(f"rate / kinetic energy (hbar = 1) = {rate / kinetic:.4f}")
print(f"total-rate optimum: x = {arg_best:.4f}, kL = {k * total_best:.4f}")
print(f"total-rate optimum L = {total_best:.2f} bohr")
print(f"total rate there / at 2/q = {bessel_rate(total_best) / rate:.4f}")
print("verified")
```

It prints:

```
mass m = 0.200 electron masses
wave number k = 0.0250 1/bohr
momentum transfer q = 2k = 0.0500 1/bohr
normal force F = 1.00e-04 hartree/bohr
corresponding field = 0.514 MV/cm
rms height D = 4.00 bohr = 0.212 nm
optimum 2/q = 40.000 bohr = 2.117 nm
optimum found numerically = 40.000 bohr
peak spectrum S_max = 29586.6 bohr^4
peak strength F^2 S_max = 2.9587e-04 hartree^2 bohr^2
L = 10.0 bohr: S/S_max = 1.596e-01
L = 20.0 bohr: S/S_max = 5.293e-01
L = 32.0 bohr: S/S_max = 9.173e-01
L = 48.0 bohr: S/S_max = 9.274e-01
L = 80.0 bohr: S/S_max = 1.991e-01
L = 160.0 bohr: S/S_max = 4.907e-06
half strength, lower L = 19.26 bohr
half strength, upper L = 65.46 bohr
half-strength ratios L q/2 = 0.4816, 1.6366
curvature coefficient of relative loss = 1.9999
power fraction at q < 2/L = 0.6321
random surfaces, L = 20 bohr: S = 15189 bohr^4
formula, L = 20 bohr: S = 15659 bohr^4
random surfaces, L = 40 bohr: S = 28628 bohr^4
formula, L = 40 bohr: S = 29587 bohr^4
random surfaces, L = 80 bohr: S = 5617 bohr^4
formula, L = 80 bohr: S = 5892 bohr^4
exp(-r^2/(2L^2)): optimum L = 28.284 bohr
one-dimensional Gaussian: optimum L = 28.284 bohr
exponential exp(-r/L): optimum L = 28.284 bohr
level shift for wall shift D = 4.0000e-04 hartree
well length (2mF)^(-1/3) = 29.24 bohr
subband gap = 5.1165e-03 hartree
kinetic energy = 1.5625e-03 hartree = 42.5 meV
rms slope at L = 2/q: 0.200
relaxation rate at L = 2/q: 7.8593e-05 atomic units
same rate from state sum: 7.8596e-05 atomic units
relaxation time at L = 2/q: 307.8 fs
rate / kinetic energy (hbar = 1) = 0.0503
total-rate optimum: x = 0.7900, kL = 1.2570
total-rate optimum L = 50.28 bohr
total rate there / at 2/q = 1.0795
verified
```
